Injection velocity of a nondegenerate two-dimensional channel with isotropic mass

**Question**

I am working on an exercise about the limits of short transistors with two-dimensional channels. It asks for the room-temperature injection velocity of a nondegenerate channel whose carriers have an isotropic effective mass of 0.5 free-electron masses. The stated answer is about 7.6 × 10⁶ cm/s, and I cannot reproduce it.

My first attempt used equipartition, m⟨v_x²⟩/2 = k_B T/2, so v = √(k_B T/m). That gives 9.5 × 10⁶ cm/s. My second attempt was to compute the flux of carriers moving towards the drain and divide it by the carrier density. That gives 3.8 × 10⁶ cm/s. One result is too high and the other is exactly half of what I need.

Which average is meant, and why? Does it matter that the channel is two-dimensional? How low must the density be for "nondegenerate" to be a fair description? And what does this velocity have to do with making the channel shorter?

**Answer**

Both of your numbers are correct averages, but neither is the injection velocity. The difference lies in which carriers are counted and in what is averaged over them.

**Which carriers are counted**

Let x point from source to drain. Between the two contacts the band edge has a maximum, the top of the source barrier, and the gate controls its height. Suppose that carriers cross this region without scattering, that they can be treated as classical particles between the contacts, and that tunnelling through the barrier is negligible.

A carrier found at the top of the barrier with v_x > 0 must then have come from the source. Without scattering, the occupation of a state stays constant along a trajectory, so the states with v_x > 0 are filled according to the Fermi function of the source. States with v_x < 0 are filled from the drain, and a large drain bias leaves them nearly empty.

The injection velocity is the mean of v_x over the carriers that the source sends forward:

v_inj = ∫ v_x f d²k / ∫ f d²k, both integrals over k_x > 0.

Here f is the occupation. Each integral should carry the density of states in k space, g/(2π)², where g counts spin and valleys. This factor is common to both and cancels.

For an isotropic parabolic band, with energy measured from the band edge at the top of the barrier,

E = ħ²(k_x² + k_y²)/(2m),

v_x = (1/ħ) ∂E/∂k_x = ħk_x/m.

**The nondegenerate occupation**

Let E_F be the source Fermi level, measured from the same band edge, and define η = E_F/(k_B T). Then

f = 1/[exp(E/k_B T − η) + 1].

Nondegenerate means that the Fermi level lies several k_B T below the band edge, so η is negative and e^(−η) is large. Since E ≥ 0, the exponential in the denominator is at least e^(−η), and the 1 can be dropped:

f ≈ e^η exp(−E/k_B T).

The energy is a sum of a k_x part and a k_y part, so this exponential is a product. The factor e^η and the whole integral over k_y appear in both numerator and denominator and cancel. This answers your question about dimension: in the Boltzmann limit the second direction has no influence on the mean of v_x. It does affect the density, and it affects the velocity once the Boltzmann limit fails.

What remains is an integral over k_x. Substitute k_x = mv/ħ. The factor m/ħ from dk_x = (m/ħ) dv also cancels, leaving

v_inj = A/B,

A = ∫₀^∞ v exp(−mv²/2k_B T) dv,

B = ∫₀^∞ exp(−mv²/2k_B T) dv.

**The two integrals**

For A, set s = mv²/(2k_B T). Then ds = (mv/k_B T) dv, so v dv = (k_B T/m) ds, and

A = (k_B T/m) ∫₀^∞ e^(−s) ds = k_B T/m.

For B, set v = √(2k_B T/m) u, which gives

B = √(2k_B T/m) J, with J = ∫₀^∞ exp(−u²) du.

To find J, write J² as a double integral over the quadrant u > 0, w > 0 and use polar coordinates:

J² = ∫₀^(π/2) dφ ∫₀^∞ r exp(−r²) dr = (π/2)(1/2) = π/4.

Since J is positive, J = √π/2. Therefore

B = (√π/2) √(2k_B T/m) = √(πk_B T/(2m)).

The ratio is

v_inj = (k_B T/m) √(2m/(πk_B T)).

Moving the prefactor under the root gives (k_B T)²/m² × 2m/(πk_B T) = 2k_B T/(πm), so

v_inj = √(2k_B T/(πm)).

**The number**

Take room temperature as T = 300 K. Then

k_B T = 4.1419 × 10⁻²¹ J,

m = 0.5 m₀ = 4.5547 × 10⁻³¹ kg.

Insert these under the root:

2k_B T/(πm) = 2 × 4.1419 × 10⁻²¹ / (3.1416 × 4.5547 × 10⁻³¹) = 5.789 × 10⁹ m²/s².

The unit is right because one joule per kilogram is one m²/s². The square root is

v_inj = 7.61 × 10⁴ m/s = 7.6 × 10⁶ cm/s.

The velocity scales as √(T/m). Halving the mass to 0.25 m₀ multiplies it by √2, to 1.08 × 10⁷ cm/s.

**What your two attempts computed**

Equipartition gives a root-mean-square velocity. To see this with the integrals above, note that v exp(−mv²/2k_B T) is −(k_B T/m) times the derivative of exp(−mv²/2k_B T). Integrating by parts, with a boundary term that vanishes at both ends,

∫₀^∞ v² exp(−mv²/2k_B T) dv = (k_B T/m) B.

Dividing by B gives ⟨v_x²⟩ = k_B T/m, and its root is your 9.5 × 10⁶ cm/s. A current, however, adds up velocities, not their squares, so it needs the mean. The mean is smaller by the factor √(2/π) ≈ 0.80. It has to be smaller, because ⟨v²⟩ − ⟨v⟩² is the variance of the forward velocities, which is positive.

Your second attempt used the right flux and the wrong density. In equilibrium, as many carriers move backward as forward. If n₊ is the density of forward carriers, the total density is 2n₊, and

forward flux / total density = n₊v_inj/(2n₊) = v_inj/2 = 3.8 × 10⁶ cm/s.

This number is useful if you want the one-way flux in equilibrium and know the total density. At large drain bias the backward half is missing, the density at the barrier top is n₊ itself, and the velocity that goes with it is v_inj.

**How low the density must be**

The Boltzmann form is the first term of an expansion, and the second term tells you its error. For η < 0, let z = e^η and y = z exp(−E/k_B T), which is less than 1. Then

f = y/(1 + y) = y − y² + y³ − …

The term of order j is, apart from its sign, z^j exp(−jE/k_B T). This is a Boltzmann factor at temperature T/j. So it is enough to know how the Boltzmann density and flux depend on temperature.

For the density, use polar coordinates in the half plane k_x > 0, where the angle covers π:

∫ exp(−E/k_B T) d²k = π ∫₀^∞ k exp(−ħ²k²/(2mk_B T)) dk = πmk_B T/ħ².

Multiplying by g/(2π)² gives the density scale of the forward half,

N₊ = g m k_B T/(4πħ²),

and the Boltzmann density is N₊z. It is proportional to T. The flux is this density times v_inj, so it is proportional to T × T^(1/2) = T^(3/2). Replacing T by T/j therefore multiplies the density by 1/j and the flux by 1/j^(3/2):

n₊ = N₊ (z − z²/2 + …),

flux = N₊ v_inj (z − z²/(2√2) + …).

To express the velocity through the density, let r = n₊/N₊. Inverting the first series to second order gives z = r + r²/2 + …. Insert this in the second:

flux/(N₊ v_inj) = r + r²/2 − r²/(2√2) + …

Dividing the flux by n₊ = N₊r gives the mean forward velocity v:

v = v_inj [1 + c n₊/N₊ + …], c = 1/2 − 1/(2√2) = 0.1464.

The correction is positive. States that are already occupied cannot take more carriers, so added carriers are pushed towards higher energies and larger velocities.

With spin degeneracy and one valley, g = 2, and the mass and temperature of your exercise give N₊ = 2.70 × 10¹² cm⁻². The velocity exceeds v_inj by one percent of v_inj when

n₊ = 0.01 N₊/c = 0.01 × 2.70 × 10¹² / 0.1464 = 1.84 × 10¹¹ cm⁻².

Two equivalent valleys would double g, and with it N₊ and this density limit, while v_inj would stay the same.

For η > 0 the series in z diverges, but the density has a closed form that holds for every η. In two dimensions k dk is proportional to dE, so with ε = E/k_B T

n₊ = N₊ ∫₀^∞ dε/(e^(ε−η) + 1) = N₊ ln(1 + e^η).

The last step uses the antiderivative −ln(1 + e^(η−ε)), which vanishes at infinity. Solving for the Fermi level gives η = ln(e^r − 1). With that η, I evaluated the defining integrals for the velocity by Gauss–Legendre quadrature over the k plane, using the full Fermi function:

- n₊ = 10¹¹ cm⁻²: η = −3.28, v = 7.65 × 10⁶ cm/s, or 1.005 v_inj.
- n₊ = 10¹² cm⁻²: η = −0.80, v = 8.03 × 10⁶ cm/s, or 1.055 v_inj.
- n₊ = 10¹³ cm⁻²: η = 3.68, v = 1.20 × 10⁷ cm/s, or 1.57 v_inj.

At the first density your exercise's formula is very good. At the second it is about five percent low, although the Fermi level is less than one k_B T below the band edge. At the third the Fermi level is inside the band, and the nondegenerate value is 36 percent below the Fermi–Dirac value. A channel filled that strongly should not be described by 7.6 × 10⁶ cm/s.

**The opposite limit**

It is instructive to see what replaces the thermal formula when the Fermi level is many k_B T inside the band. The forward states are then filled up to a wave number k_F, and they form a half disc of area πk_F²/2. The average of k_x = k cos φ over it is

⟨k_x⟩ = [∫₀^(k_F) k² dk ∫_(−π/2)^(π/2) cos φ dφ] / (πk_F²/2) = (2k_F³/3)/(πk_F²/2) = 4k_F/(3π).

The density is n₊ = (g/4π²)(πk_F²/2) = g k_F²/(8π), so k_F = √(8πn₊/g), and

v = (4ħ/(3πm)) √(8πn₊/g).

Temperature has dropped out, density has entered, and at fixed density the mass appears as 1/m instead of 1/√m. This is why the word "nondegenerate" in the exercise is needed: without it, a mass and a temperature do not determine the velocity.

**What this has to do with channel length**

Each forward carrier contributes its charge times v_x to the current. At large drain bias, the current per channel width W has magnitude

I/W = q n₊ v_inj.

For n₊ = 10¹¹ cm⁻² = 10¹⁵ m⁻² this is

I/W = 1.602 × 10⁻¹⁹ C × 10¹⁵ m⁻² × 7.609 × 10⁴ m/s = 12.2 A/m = 12.2 µA/µm.

The full Fermi function gives 12.3 µA/µm at the same density, higher by the half percent found above.

The channel length does not appear. In a long channel, scattering sends some carriers back to the source. As a simple model, let a fraction R of the forward flux return with the same distribution of speeds, and let the drain inject nothing. The net flux is then (1 − R)n₊v_inj, the total density is (1 + R)n₊, and the mean velocity at the barrier top is

⟨v_x⟩ = v_inj (1 − R)/(1 + R).

Shortening the channel can help by reducing R. Once R is close to zero, ⟨v_x⟩ has reached v_inj, and a still shorter channel brings no further gain in current per width at the same density. Within this nondegenerate model, that is the limit on the current; the transit time, of order length over v_inj, still falls as the channel is shortened. Whether a real channel comes near R = 0 depends on its mean free path. The usual estimate λ ≈ 2(k_B T/q)µ/v_inj gives about 7 nm for a mobility µ of 100 cm²/(V s), and R is small only when the region near the barrier top is much shorter than λ. At such lengths tunnelling, neglected here, can become important.

The drain bias needed to get there follows in the same way. Without scattering, the backward states are filled from the drain, whose Fermi level is lower by qV for a drain bias V. In the Boltzmann limit their density is

n₋ = n₊ e^(−qV/k_B T).

Forward and backward carriers have the same mean speed along x, so with total density n = n₊ + n₋

I/W = q(n₊ − n₋)v_inj = q n v_inj (1 − e^(−qV/k_B T))/(1 + e^(−qV/k_B T)).

Multiplying numerator and denominator by e^(qV/2k_B T) turns the fraction into a hyperbolic tangent:

I/W = q n v_inj tanh(qV/(2k_B T)).

At V = 0 the current vanishes, as it must in equilibrium. For qV much smaller than k_B T, the tangent equals its argument and the current is proportional to V:

I/W ≈ n v_inj q²V/(2k_B T).

Even this small-bias conductance does not contain the length. For qV several times k_B T, which is 25.85 meV here, the tangent approaches 1 and the current saturates at q n v_inj.

In these formulas n is the density at the barrier top at the given bias, and it need not stay fixed as V changes. The gate holds n nearly constant only when its capacitance per area is small compared with the quantum capacitance, which is q²n/(k_B T) in the Boltzmann limit. At n = 10¹¹ cm⁻² this is 0.62 µF/cm², well below the 3.5 µF/cm² of a gate oxide equivalent to 1 nm of SiO₂. With such a gate it is the barrier height, and so n₊, that stays nearly fixed: n = n₊(1 + e^(−qV/k_B T)) falls towards half its zero-bias value, and the current I/W = q n₊ v_inj (1 − e^(−qV/k_B T)) saturates at q n₊ v_inj. If the channel becomes so short that the drain also moves the barrier, n₊ itself depends on V and the current no longer saturates in this way. If the barrier becomes thin enough for carriers to tunnel through it below its top, they add a current that the present average does not include. The value 7.6 × 10⁶ cm/s also assumes one parabolic band: if several bands with different masses are occupied, each has its own injection velocity, and the mean must be weighted with their forward densities.
